# Random silica networks by bond transposition, relaxation and Metropolis acceptance

A dense silica film between two metal lines has no crystal lattice, yet its chemistry is regular: in an ideal network each silicon is bonded to four oxygens and each oxygen bridges two silicons. Atoms scattered at random do not respect these counts, and breaking bonds to disorder a crystal leaves dangling ends. The problem is to change the connections while keeping every count intact, and then to choose among the resulting networks by their strain.

## Seven silicons by hand

Give each silicon a list of the oxygens it holds. Every list has four entries, and every oxygen occurs in two different lists. Two silicons are called linked if they share an oxygen. They may share only one, which excludes edge-sharing tetrahedra.

Take seven silicons, numbered 0 to 6 around a circle, and link each to all others except its two neighbours on the circle. Each then has four links, and there are \(7\times4/2=14\) oxygens. This example concerns connections alone; no positions are assigned yet.

The chain 0–4–1–3 is present. Call its oxygens \(p\) (between 0 and 4), \(q\) (between 4 and 1) and \(r\) (between 1 and 3). The two middle silicons hold

- silicon 4: \(p,q\) and two others;
- silicon 1: \(r,q\) and two others.

Exchange \(p\) and \(r\) between these lists. Silicon 4 now holds \(r,q\) and its two others; silicon 1 holds \(p,q\) and its two others. Both lists still have four entries. Oxygen \(p\) now bridges 0 and 1, and \(r\) bridges 4 and 3. Links 0–4 and 1–3 have been replaced by 0–1 and 4–3, which were absent before, so no pair is linked twice.

The network has changed in kind. Originally the *missing* links formed one ring of seven, 0–1–2–3–4–5–6. Now they form a triangle 1–2–3 and a square 0–4–5–6. These are the two possible patterns, because each silicon misses two links and a ring needs at least three members. There are \(7!/(7\times2)=360\) distinct rings of seven, the divisor removing the choice of starting point and direction. There are \(\binom73\times3=105\) triangle-and-square patterns, since four points can be joined into a square in three ways. The total is 465 networks. Repeated exchanges starting from the first network reached all 465.

To undo the move, exchange \(p\) and \(r\) again across the same middle oxygen \(q\). If \(q\) is drawn uniformly from 14 oxygens, and one of the three other oxygens is drawn at each of its ends, the move has probability \(1/(14\times3\times3)=1/126\). The reverse draw also has probability 1/126. Silicons 0 and 3 are linked too, and exchanging \(p\) and \(r\) across their shared oxygen gives the same new links. This second draw also has a reverse, so it doubles the flow in both directions and leaves the balance unchanged.

Suppose the new network costs \(1.5\,kT\) more than the old one. Accept the uphill move with probability \(e^{-1.5}=0.2231\) and the downhill move with certainty. The flows through one draw and its reverse balance when

\[
P_{\rm old}\,\frac{1}{126}\,e^{-1.5}=P_{\rm new}\,\frac{1}{126},
\qquad \frac{P_{\rm new}}{P_{\rm old}}=e^{-1.5}.
\]

This is the Boltzmann ratio.

## The general exchange

For \(N\) silicons and \(2N\) oxygens, draw an oxygen O2 and call its silicons B and C. Draw O1 from the other three oxygens of B, and O3 from the other three of C. Let A be the far silicon of O1 and D that of O3. The transposition is

\[
\text{A–O1–B–O2–C–O3–D}\;\longrightarrow\;\text{A–O1–C–O2–B–O3–D}.
\]

It is refused if A and C, or B and D, are already linked.

**Coordination.** One entry leaves and one enters each of two lists, so all lists keep length four. O1 and O3 each still occur twice.

**Connectivity.** A path that used A–B can now go A–C–B, and one that used C–D can go C–B–D. No part of the network is cut off.

**Refusals.** If A and C are linked, then A, B and C form a three-membered ring, counted in silicons; likewise B, C and D. The case A = D is such a ring and is refused too. In a network without three-membered rings every transposition is therefore allowed.

**Symmetry.** The probability of a particular draw is

\[
\frac1{2N}\times\frac13\times\frac13=\frac1{18N}.
\]

With labelled oxygens one draw leads from \(G\) to \(G'\): the change shows which two oxygens moved and between which silicons, and B and C share one oxygen, O2. The reverse uses the same O2. It is allowed, because the links A–B and C–D that it restores are absent in \(G'\).

Now let \(E(G)\) be an energy determined by the network alone, and take \(P(G)=e^{-E(G)/kT}/Z\), where \(Z\) normalizes the sum. For \(E'\ge E\), the flow from \(G\) to \(G'\) is

\[
\frac{e^{-E/kT}}{Z}\,\frac{1}{18N}\,e^{-(E'-E)/kT}
=\frac{e^{-E'/kT}}{18NZ}.
\]

The right side is also the flow back, since the downhill move is accepted with probability one. Exchanging the names covers \(E'<E\). With every pair of flows balanced, \(P\) is stationary. A refused transposition must count as a step in which the old network is kept; drawing again until an allowed move appears would make the draw probability depend on the network.

On the 465 seven-site networks, with arbitrary energies assigned to them, the stationary distribution was obtained by solving the linear equations of the chain. It agreed with the Boltzmann law to a relative error of \(1.3\times10^{-13}\). For larger \(N\) the argument gives the law over the networks reachable from the start; it does not say how fast they are reached.

The limits in \(kT\) show its role. As \(kT\to0\), uphill moves vanish. The search can then only descend or pass between networks of equal energy, and it is trapped once every single move costs energy. As \(kT\to\infty\), every allowed move is accepted and strain is ignored. A useful search starts between these limits and cools.

## From connections to strain

Positions enter through a model energy. For a bond from silicon to oxygen let \(\mathbf d=\mathbf x_{\rm O}-\mathbf x_{\rm Si}\), \(r=|\mathbf d|\) and \(\mathbf u=\mathbf d/r\), with the nearest periodic image taken. The energy is

\[
\begin{aligned}
E={}&\frac{k_b}{2}\sum_{\rm bonds}(r-b)^2
+\frac{k_{\rm Si}}2\sum_{\rm O-Si-O}\left(\cos\theta+\tfrac13\right)^2\\
&+\frac{k_{\rm O}}2\sum_{\rm Si-O-Si}(\cos\varphi-c_{\rm O})^2
+\frac{k_r}{2}\sum_{\rm contacts}(r_c-r_{ij})^2 .
\end{aligned}
\]

Each angle is counted once. The value \(-1/3\) is the cosine of the regular tetrahedral angle. Contacts are pairs more than two bonds apart and closer than \(r_c\); without this term, unconnected parts could pass through each other.

Relaxation needs the gradient. At a silicon \(\cos\theta=\mathbf u_i\cdot\mathbf u_j\). At an oxygen the directions to the silicons are \(-\mathbf u_i\) and \(-\mathbf u_{i'}\); the signs cancel and \(\cos\varphi=\mathbf u_i\cdot\mathbf u_{i'}\), where \(i'\) is the other bond of that oxygen. Differentiating the angle terms with respect to \(\mathbf u_i\) gives

\[
\mathbf g_i=k_{\rm Si}\sum_{j\ne i}\left(\mathbf u_i\cdot\mathbf u_j+\tfrac13\right)\mathbf u_j
+k_{\rm O}(\mathbf u_i\cdot\mathbf u_{i'}-c_{\rm O})\mathbf u_{i'},
\]

the factor 2 from each square cancelling the ½. A displacement \(\delta\mathbf d\) changes the length by \(\delta r=\mathbf u\cdot\delta\mathbf d\) and the direction by

\[
\delta\mathbf u=\frac{\delta\mathbf d}{r}-\frac{\mathbf d\,\delta r}{r^2}
=\frac{\delta\mathbf d-\mathbf u(\mathbf u\cdot\delta\mathbf d)}r .
\]

Hence

\[
\frac{\partial E}{\partial\mathbf d_i}
=k_b(r_i-b)\mathbf u_i+\frac{\mathbf g_i-(\mathbf g_i\cdot\mathbf u_i)\mathbf u_i}{r_i}.
\]

The gradient at an oxygen is the sum of this vector over its two bonds. At a silicon it is *minus* the sum over four bonds, because \(\mathbf x_{\rm Si}\) enters \(\mathbf d\) with a minus sign. A contact adds \(-k_r(r_c-r_{ij})(\mathbf x_i-\mathbf x_j)/r_{ij}\) at atom \(i\) and the opposite at \(j\); the force, minus the gradient, pushes them apart.

After an exchange, O1 is placed midway between A and C, and O3 midway between B and D. The first relaxation moves A, B, C, D, the silicons linked to them and all oxygens on these silicons. The whole box follows if the trial remains promising. A midpoint oxygen has \(\mathbf u_{i'}=-\mathbf u_i\), so its own hinge term exerts no bending force; the surrounding atoms must start the bend.

## Deciding before the relaxation ends

Draw \(s\) uniformly between 0 and 1 *before* relaxing, and set

\[
E_t=E-kT\ln s .
\]

Accept if the relaxed energy satisfies \(E'\le E_t\). For \(\Delta E=E'-E>0\) this requires \(\ln s\le-\Delta E/kT\), which has probability \(e^{-\Delta E/kT}\). For \(\Delta E\le0\) it always holds, because \(-\ln s\ge0\). This is the Metropolis rule. Random draws at \(\Delta E=1.5\,kT\) gave an acceptance of 0.2228, against 0.2231.

Knowing \(E_t\) in advance saves work: a partly relaxed trial lying above \(E_t\) by more than a chosen margin is dropped. This is an approximation, since further relaxation might have brought it below \(E_t\).

One trial is therefore:

1. Draw O2, O1 and O3. If the exchange is refused, keep the old network and count the trial.
2. Draw \(s\) and set \(E_t\).
3. Exchange the entries, place the two oxygens and relax the neighbourhood. Drop the trial if it is far above \(E_t\).
4. Relax all atoms, again dropping a hopeless trial.
5. Keep the new network and positions if \(E'\le E_t\); otherwise restore the old ones.

## A box of 64 SiO2 units

The start is the cristobalite-type network: silicons on a diamond lattice with an oxygen on each link. A density of 2.2 g/cm3, a rough value for dense silica, fixes the cubic box edge at \(L=1.4264\) nm. The model parameters are round values: \(b=0.161\) nm, \(k_b=3000\) eV/nm2, \(k_{\rm Si}=4.0\) eV, \(k_{\rm O}=0.8\) eV, \(c_{\rm O}=-0.8\) and \(k_r=1000\) eV/nm2. Contact distances are 0.36 nm for Si–Si, 0.30 nm for Si–O and 0.28 nm for O–O.

Two diamond cells fit along the edge, so linked silicons are \(\sqrt3L/8=0.3088\) nm apart. With rigid bonds the hinge angle follows from an isosceles triangle:

\[
\varphi=2\arcsin\frac{0.3088}{2\times0.161}=147.1^\circ .
\]

Relaxation from slightly displaced positions gave a mean of 148.1° and a strain energy of 0.0035 eV per SiO2; other small displacements can lead to a slightly different minimum.

Randomizing used \(kT=1.0\) eV. This corresponds to 11605 K, but it is a search parameter and not a process temperature. Of 180 trials, 16 were accepted and none was refused. Cooling from \(kT=0.5\) to 0.1 eV took 711 trials, of which 15 were accepted and 22 refused. There are \(18\times64=1152\) possible draws from any one network, so cooling did not try even one draw per possibility. The result is a strained sample from a short run, not a well-annealed glass.

Strain fell from 0.171 eV per SiO2 after randomizing to 0.086 eV at the end. Counting neighbours by distance alone gave four oxygens around every silicon and two silicons around every oxygen. The total energy, recomputed from interatomic distances and the law of cosines, was the same 5.513419 eV.

The spreads show where the strain sits. O–Si–O angles have a spread of 4.2°, or 0.073 rad. Near the tetrahedral angle, \(\delta\cos\theta\approx-\sin\theta\,\delta\theta\) with \(\sin\theta=0.943\). Six such angles per SiO2 cost about

\[
6\times\tfrac12\times4.0\times(0.943\times0.073)^2\approx0.057\ \text{eV}.
\]

Two hinges, with spread 15.1° or 0.264 rad about a mean of 142.9°, cost about \(2\times\tfrac12\times0.8\times(0.60\times0.264)^2\approx0.020\) eV. Four bonds, with mean 0.1614 nm and spread 0.0012 nm, cost about \(4\times\tfrac12\times3000\times(0.0012^2+0.0004^2)\approx0.010\) eV. The sum, 0.087 eV, is close to the computed 0.086 eV, although it leaves out the contact term, which was not evaluated separately. Distorted tetrahedra carry about two thirds of the strain.

## How much of the crystal is left?

For each O–Si–O angle, find the shortest ring passing through it. All \(64\times6=384\) angles of the crystal give six-membered rings. In the final network the counts for sizes 3 to 7 are 9, 40, 125, 153 and 57. A path of five or more links is long enough to cross this small box, so some of the larger rings may close through the periodic boundary; they were not separated.

A three-membered ring contains three angles, so there are three such rings. Each has three links that can serve as O2. For each link, five of the nine choices of O1 and O3 are refused: three through one end, three through the other, less one counted twice. If the rings share no link, the refused fraction is \(3\times3\times5/1152=3.9\%\). The average during cooling, when the number of rings could vary, was \(22/711=3.1\%\).

The intensity of the crystal's 111 reflections, computed from the silicon positions alone and divided by \(N^2\), is 0.5 for the ideal lattice: the two diamond sublattices scatter a quarter-cycle apart, and \(|1+i|^2/4=1/2\). It fell from 0.485 in the relaxed crystal to 0.037. Independent random positions would average \(1/N=0.016\), because only the \(N\) self-terms of the squared sum survive. Yet 65% of the original Si–Si links remain. Weak diffraction is thus no proof that the connections have forgotten the crystal, and a production run should follow both measures.

## Where the Boltzmann claim weakens

The proof needs one energy per network. Relaxation heads for a nearby minimum; the same connections may have several, and a relaxation stopped after a fixed number of steps, as in this run, may not reach any of them. Eight transpositions of the final network were relaxed, reversed and relaxed again. Three returned within 0.01 eV of the starting energy; the median gap was 0.016 eV and the largest 1.258 eV. The start had been relaxed tightly, while each leg of the trip was stopped after at most 300 steps. Gaps of up to a tenth of an eV or so can therefore be unfinished relaxation rather than a second minimum, and the two causes were not separated. Either one makes the energy used in the acceptance rule depend on history. A gap \(\delta\) makes the Boltzmann weight of a network ambiguous by a factor \(e^{|\delta|/kT}\). At \(kT=0.1\) eV this is 1.2 for the median but about \(3\times10^5\) for the largest. The procedure is therefore a way to generate low-strain networks, not an equilibrium sampler. Computing \(E\) by a fixed rule from the connections alone, independent of previous positions, would restore the condition at the price of longer relaxations.

Early rejection is a second approximation. Of the trials dropped during cooling, 25 were relaxed further and none should have been accepted. If the true wrong fraction were 11%, a clean sample of 25 would still occur with probability \(0.89^{25}\approx0.05\). Since 666 trials were dropped and 15 accepted, even a few per cent would matter; the audit does not exclude that. Changing \(kT\) during cooling also prevents the run from sampling a single Boltzmann law.

## Against a real dielectric

The density and bond length are typical of dense silica. The bulk modulus of the model network, 19.6 GPa, is about half the rough 40 GPa of real silica, so its elastic response should not be used for film mechanics. The residual pressure is \(-0.76\) GPa: the fixed box holds the network in tension. Released, it would change volume by about \(P/B=-0.76/19.6=-3.9\%\), in a linear estimate.

The strain model also omits electrostatics. With rough, unscreened charges \(+2\) and \(-1\), the Coulomb energy of pairs more than two bonds apart is lower in the final network than in the crystal by about 0.64 eV per SiO2; choosing another relaxed crystal minimum as the reference moves this by up to 0.05 eV. That is over seven times the strain energy, but it is only part of the Coulomb sum. Pairs one and two bonds apart change as well and can offset it, and both the size and the sign of the distant part can differ from one network to another. The number therefore does not show which network is more stable; charges, screening and short-range terms would have to be fitted together. Until that is done, the strain energy alone should not be used to rank crystal and glass.

At 673 K, a rough back-end process temperature, \(kT=0.058\) eV. In the classical harmonic approximation each mode contributes \(kT\ln(\hbar\omega/kT)\). This form needs \(\hbar\omega\ll kT\), which fails for the stiffest modes of the model, near \(2.6\,kT\); it is used here only for the difference between two networks, where the quantum corrections largely cancel. The masses cancel between two networks of the same atoms, leaving \(\tfrac12kT\) times the change in the summed logarithms of the curvatures. Curvatures below 1 eV/nm2 were counted as 1 eV/nm2, which affected one soft mode of the crystal and none of the final network. The shift from crystal to final network is 0.046 eV per SiO2, about half the strain energy, and it too is missing from the acceptance rule. The last digit is not firm: another crystal minimum moves it by about 0.002 eV, and raising the floor to 10 eV/nm2 raises the crystal's value by 0.007 eV.

A low-k organosilicate film breaks the fourfold assumption itself. A silicon carrying one methyl group has three bridging oxygens; if a fraction \(f\) of silicons do so, the mean list length is \(4-f\) and there are \((4-f)/2\) bridging oxygens per silicon. At \(f=1\) the ratio is 1.5 instead of 2. The exchange still works, because it preserves every list length \(z\). Draw O2 uniformly, then O1 and O3 uniformly from the \(z_B-1\) and \(z_C-1\) other oxygens. With \(n_{\rm O}\) bridging oxygens the probability is

\[
\frac{1}{n_{\rm O}(z_B-1)(z_C-1)},
\]

and it is the same in reverse since \(z_B\) and \(z_C\) do not change. The energy would need terms for the methyl groups, and the density would have to allow for pores. The remaining values for the silica box are in the numerical output.

## Computed results

```
Seven-site networks reached / counted: 465 / 465
Largest proposal asymmetry: 0.0e+00
Largest relative error of Boltzmann law: 1.3e-13
Threshold acceptance at dE = 1.5 kT: 0.2228 (exp(-1.5) = 0.2231)
SiO2 units: 64; density: 2.20 g/cm3; box edge: 1.4264 nm
Si-O length b: 0.161 nm; k_b: 3000 eV/nm2
k_Si: 4.0 eV; k_O: 0.8 eV; preferred cos(Si-O-Si): -0.8
Contact distances SiSi, SiO, OO: 0.36, 0.3, 0.28 nm; k_r: 1000 eV/nm2
Crystal hinge angle from density, rigid bonds: 147.1 deg
Crystal hinge angle after relaxation: 148.1 deg
Crystal strain energy: 0.0035 eV per SiO2
Randomizing kT: 1.0 eV = 11605 K
Cooling kT: 0.5 to 0.1 eV
Randomizing trials: 180; forbidden 0, early 157, late 7, accepted 16
Cooling trials: 711; forbidden 22, early 666, late 8, accepted 15
Strain energy after randomizing: 0.171 eV per SiO2
Strain energy of final network: 0.086 eV per SiO2
Total final energy, program / definition: 5.513419 / 5.513419 eV
Si-O length mean, spread: 0.1614, 0.0012 nm
O-Si-O angle mean, spread: 109.4, 4.2 deg
O-Si-O spread, crystal / randomized: 0.4 / 6.3 deg
Si-O-Si angle mean, spread: 142.9, 15.1 deg
Si coordination min, max: 4, 4
O coordination min, max: 2, 2
Shortest rings by Si count: 3: 9, 4: 40, 5: 125, 6: 153, 7: 57
Crystal Si-Si links surviving: 65 %
111 intensity ideal, relaxed crystal, final: 0.500, 0.485, 0.037 (1/N = 0.016)
Closest O-O beyond one tetrahedron: 0.275 nm
Early rejections found wrong: 0 of 25 audited
Cost of a transposition, min / median: 2.18 / 4.17 eV (8 trials)
Return-trip energy gap, median size / largest size: 0.016 / 1.258 eV
Return trips within 0.01 eV: 3 of 8
Residual pressure: -0.76 GPa; bulk modulus: 19.6 GPa
Linear estimate of volume change if released: -3.9 %
Distant Coulomb shift, final - crystal: -0.640 eV per SiO2
kT at 673 K: 0.0580 eV
Vibrational free-energy shift at 673 K: 0.0456 eV per SiO2
Modes under 1 eV/nm2, crystal / final: 1 / 0
Energy evaluations in all: 37576
```
